# The Becke-Roussel Exchange Hole: Derivation, Exact Cases and Limitations: verification in Python

```python
# Becke-Roussel (BR) exchange hole, Hartree atomic units, one spin channel.
# rho=sum|psi|^2, tau=sum|grad psi|^2 (no 1/2), j=Im sum psi* grad psi,
# D=tau-|grad rho|^2/(4 rho)-j^2/rho, Q=(lap rho-2 gamma D)/6 (gamma=1 exact).
# Exact hole |gamma1(r,r')|^2/rho(r), averaged over |r'-r|=s, is rho+Q s^2+...
# Model: f(t)=a^3 exp(-a t)/(8 pi) centred at distance b, averaged over the sphere:
#  h(s)=a/(16 pi b s)[(a|b-s|+1)exp(-a|b-s|)-(a(b+s)+1)exp(-a(b+s))],  x=a b,
#  x exp(-2x/3)/(x-2)=(2/3)pi^(2/3) rho^(5/3)/Q, a^3=8 pi rho e^x (unique root x>0),
#  U=-(1-e^-x-x e^-x/2)/b,  Ex=(1/2) sum_spin int rho U.
# Under test: these formulas; exactness for hydrogenic 1s (x=2Zr, Ex=-5Z/16);
# failure for 2s, Gaussian, He; tails of U; uniform gas; Hartree-Fock He and Ne.
import math
import numpy as np, sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn
from scipy.constants import physical_constants
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
KW = dict(epsabs=1e-12, epsrel=1e-11, limit=200)

def br(rho, Q):
    """x, a, b, U by bisection in ln x on the increasing g=(x-2)exp(2x/3)/x."""
    rho = np.asarray(rho, float); Q = np.asarray(Q, float)
    G = 1.5/pi**(2/3)*(Q/rho)/rho**(2/3)
    lo = np.full(rho.shape, -40.0); hi = np.full(rho.shape, np.log(1000.0))
    for _ in range(70):
        mid = 0.5*(lo+hi); x = np.exp(mid)
        up = (x-2)*np.exp(2*x/3)/x > G
        hi = np.where(up, mid, hi); lo = np.where(up, lo, mid)
    x = np.exp(0.5*(lo+hi)); a = np.exp((np.log(8*pi*rho)+x)/3)
    return x, a, x/a, -a*(-np.expm1(-x)-0.5*x*np.exp(-x))/x

def hole(a, b, s):
    m, p = a*abs(b-s), a*(b+s)
    return a/(16*pi*b*s)*((m+1)*math.exp(-m)-(p+1)*math.exp(-p))

def sphere_average(f, b, s):
    g = lambda th: f(math.sqrt(max(b*b+s*s+2*b*s*math.cos(th), 0.0)))*math.sin(th)
    return 0.5*quad(g, 0, pi, **KW)[0]

def curvature(avg, value, s):
    d = lambda u: (avg(u)-value)/u**2
    return (4*d(s/2)-d(s))/3          # Richardson removes the s^4 term

def radial_grid(breaks, n):
    t, w = np.polynomial.legendre.leggauss(n); rs, ws = [], []
    for p, q in zip(np.log(breaks[:-1]), np.log(breaks[1:])):
        r = np.exp(0.5*(p+q)+0.5*(q-p)*t)
        rs.append(r); ws.append(0.5*(q-p)*w*4*pi*r**3)
    return np.concatenate(rs), np.concatenate(ws)

# symbolic: small-s series of the closed form, and monotonic g
A, B, S, X, R = sp.symbols('a b s x r', positive=True)
s_h = A/(16*sp.pi*B)*((A*(B-S)+1)*sp.exp(-A*(B-S))-(A*(B+S)+1)*sp.exp(-A*(B+S)))
fB = A**3*sp.exp(-A*B)/(8*sp.pi)
c0, c1, c2 = [sp.diff(s_h, S, n).subs(S, 0)/sp.factorial(n) for n in (1, 2, 3)]
assert sp.simplify(c0-fB) == 0 and sp.simplify(c1) == 0
assert sp.simplify(c2-sp.diff(B*fB, B, 2)/B/6) == 0
assert sp.simplify(c2-fB*A**2*(A*B-2)/(6*A*B)) == 0
gX = (X-2)*sp.exp(2*X/3)/X
assert sp.simplify(sp.diff(gX, X)-2*sp.exp(2*X/3)*((X-1)**2+2)/(3*X**2)) == 0
assert sp.limit(gX, X, 0, '+') == -sp.oo and sp.limit(gX, X, sp.oo) == sp.oo

# closed form, norm and potential against quadrature
for a, b in ((1.3, 0.2), (0.7, 2.5), (4.0, 3.0)):
    f = lambda t: a**3*math.exp(-a*t)/(8*pi)
    for s in (0.3*b, b, 1.1*b, 4*b):
        assert abs(sphere_average(f, b, s)-hole(a, b, s)) < 1e-10
    mom = lambda n: sum(quad(lambda s: 4*pi*s**n*hole(a, b, s), p, q, **KW)[0]
                        for p, q in ((0, b), (b, b+60/a)))
    assert abs(mom(2)-1) < 1e-9
    assert abs(mom(1)-(1-math.exp(-a*b)*(1+a*b/2))/b) < 1e-9

# curvature of the exact hole: 1s and 2p(+1) of equal spin, with current
cx, cy, cz = sp.symbols('cx cy cz', real=True); C = (cx, cy, cz)
rr = sp.sqrt(cx**2+cy**2+cz**2)
p_rad = sp.exp(-rr/2)/(8*sp.sqrt(sp.pi))
orbs = [sp.exp(-rr)/sp.sqrt(sp.pi), (cx+sp.I*cy)*p_rad]
dens = orbs[0]**2+(cx**2+cy**2)*p_rad**2
P = np.array([1.6, 0.9, 0.5])
at_P = lambda e: complex(sp.lambdify(C, e, 'numpy')(*P))
psi = np.array([at_P(o) for o in orbs])
dpsi = np.array([[at_P(sp.diff(o, c)) for c in C] for o in orbs])
rho2 = at_P(dens).real
grad2 = np.array([at_P(sp.diff(dens, c)).real for c in C])
lap2 = sum(at_P(sp.diff(dens, c, 2)).real for c in C)
tau2 = np.sum(abs(dpsi)**2); cur = (psi.conj()@dpsi).imag
D_noj = tau2-grad2@grad2/(4*rho2); D2 = D_noj-cur@cur/rho2
Q2 = (lap2-2*D2)/6; Q_noj = (lap2-2*D_noj)/6
mu, wmu = np.polynomial.legendre.leggauss(16); ph = np.arange(32)*2*pi/32
st = np.sqrt(1-mu**2)
nx, ny, nz = np.outer(st, np.cos(ph)), np.outer(st, np.sin(ph)), np.outer(mu, np.ones(32))
of = [sp.lambdify(C, o, 'numpy') for o in orbs]
def exact_avg(s):
    g1 = sum(p.conjugate()*o(P[0]+s*nx, P[1]+s*ny, P[2]+s*nz) for p, o in zip(psi, of))
    return np.sum(wmu[:, None]*abs(g1)**2)/64/rho2
Q_fd = curvature(exact_avg, rho2, 0.02)
assert abs(Q_fd-Q2) < 1e-6*rho2
assert abs(Q_fd-Q_noj) > 1e-3*rho2 and abs(Q_fd-lap2/6) > 1e-3*rho2
x2, a2, b2, _ = map(float, br(rho2, Q2))
f2 = lambda t: a2**3*math.exp(-a2*t)/(8*pi)
assert abs(sphere_average(f2, b2, 1e-5)-exact_avg(1e-5)) < 1e-8*rho2
assert abs(curvature(lambda s: hole(a2, b2, s), rho2, 0.02)-Q_fd) < 1e-6*rho2
print(f"1s+2p(+1) at {P.tolist()} bohr: rho={rho2:.6e} bohr^-3, x={x2:.6f}")
print(f"  Q formula={Q2:.6e}, finite diff={Q_fd:.6e}, no j={Q_noj:.6e} bohr^-5")

# spherical one-electron states
class OneElectron:
    def __init__(self, orb):
        rho = orb**2
        self.rho_m = sp.lambdify(R, rho, 'math')
        self.f = sp.lambdify(R, [rho, sp.diff(rho, R), sp.diff(R*rho, R, 2)/R,
                                 sp.diff(orb, R)**2], 'numpy')
    def local(self, r, gamma=1.0):
        rho, d, lap, tau = self.f(r)
        return rho, lap, (lap-2*gamma*(tau-(d/rho)*d/4))/6
    def model(self, r, gamma=1.0):
        rho, _, Q = self.local(r, gamma); return br(rho, Q)
    def exact_U(self, r):
        return -(quad(lambda t: 4*pi*t*t*self.rho_m(t), 0, r, **KW)[0]/r
                 + quad(lambda t: 4*pi*t*self.rho_m(t), r, r+90, **KW)[0])
    def energies(self, breaks, n):
        r, w = radial_grid(breaks, n); rho = self.f(r)[0]
        return (0.5*np.sum(w*rho*self.model(r)[3]),
                0.5*np.sum(w*rho*np.array([self.exact_U(t) for t in r])))

for Z in (1, 3):
    H = OneElectron(sp.sqrt(Z**3/sp.pi)*sp.exp(-Z*R))
    for zr in (1e-4, 0.3, 1.0, 1.5, 4.0, 10.0):
        r = zr/Z
        for gam in (1.0, 0.8):
            x, a, b, U = map(float, H.model(r, gam))
            assert abs(x/(2*zr)-1) < 1e-10 and abs(a/(2*Z)-1) < 1e-10 and abs(b/r-1) < 1e-10
            assert abs(U-H.exact_U(r)) < 1e-9
        for s in (0.4/Z, r, 2.5/Z):
            assert abs(hole(a, b, s)-sphere_average(H.rho_m, r, s)) < 1e-8
    e_br, e_ex = H.energies([1e-7, 40.0/Z], 200)
    assert abs(e_br-e_ex) < 1e-8 and abs(e_ex+5*Z/16) < 1e-8
    print(f"1s Z={Z}: Ex BR={e_br:.8f}, exact={e_ex:.8f} hartree; BR={e_br*EV:.4f} eV")
H = OneElectron(sp.exp(-R)/sp.sqrt(sp.pi))
for r in (0.5, 1.5):
    rho, lap, Q = H.local(r); x, a, b, U = map(float, H.model(r))
    print(f"H 1s r={r} bohr: rho={rho:.6f} bohr^-3, lap={lap:.6f}, Q={Q:.6f} bohr^-5")
    print(f"  rhs={2/3*pi**(2/3)*rho**(5/3)/Q:.6f}, x={x:.6f}, a={a:.6f} 1/bohr, b={b:.6f} bohr")
    print(f"  U BR={U:.6f}, exact={H.exact_U(r):.6f} hartree")
    print(f"  hole at s=1 bohr: BR={hole(a, b, 1.0):.6f}, exact="
          f"{sphere_average(H.rho_m, r, 1.0):.6f} bohr^-3")

H2s = OneElectron((2-R)*sp.exp(-R/2)/sp.sqrt(32*sp.pi))
Gau = OneElectron(sp.exp(-R**2/2)/sp.pi**sp.Rational(3, 4))
for name, st_, r, br_pts in (("H 2s", H2s, 5.0, [1e-7, 2.0, 80.0]),
                             ("Gaussian alpha=1", Gau, 0.01, [1e-7, 1.0, 7.0])):
    U, Ue = float(st_.model(r)[3]), st_.exact_U(r)
    assert abs(U/Ue-1) > 0.05
    e_br, e_ex = st_.energies(br_pts, 120)
    rg, wg = radial_grid(br_pts, 240)
    assert abs(0.5*np.sum(wg*st_.f(rg)[0]*st_.model(rg)[3])-e_br) < 1e-6
    print(f"{name}: r={r} bohr U BR={U:.6f}, exact={Ue:.6f} hartree")
    print(f"  Ex BR={e_br:.5f}, exact={e_ex:.5f} hartree, ratio={e_br/e_ex:.4f}")
assert abs(e_ex+math.sqrt(2/pi)/2) < 1e-8
tails = []
for r in (100.0, 400.0):   # 2s: kappa=1, beta=2, A=1/(32 pi); remainder -2/r
    x, a, b, U = map(float, H2s.model(r)); tails.append(r*U)
    assert abs(r*(x-(r-2*math.log(r)+math.log(4)))+2) < 0.1
    print(f"H 2s tail r={r} bohr: x={x:.4f}, a={a:.5f} 1/bohr, rU={r*U:.4f}")
assert abs(tails[1]+1) < 0.03 and abs(tails[1]+1) < 0.5*abs(tails[0]+1)
tails = [r*float(Gau.model(r)[3]) for r in (10.0, 20.0)]
assert abs(tails[1]+2) < 0.06 and abs(tails[1]+2) < 0.5*abs(tails[0]+2)
print(f"Gaussian tail rU at r=10, 20 bohr: {tails[0]:.4f}, {tails[1]:.4f}")

# uniform gas, rho=1 per spin
k = (6*pi**2)**(1/3); tau_g = 0.6*k*k
Qg = curvature(lambda s: 9*(spherical_jn(1, k*s)/(k*s))**2, 1.0, 0.02)
assert abs(Qg+tau_g/3) < 1e-5
t, w = np.polynomial.legendre.leggauss(20)
y = (np.arange(200)[:, None]+0.5+0.5*t)*pi
U_gas = -36*pi/k**2*(np.sum(0.5*pi*w*spherical_jn(1, y)**2/y)+1/(4*(200*pi)**2))
assert abs(U_gas+9*pi/k**2) < 1e-8 and abs(U_gas+1.5*(6/pi)**(1/3)) < 1e-8
ratio = lambda g: float(br(1.0, -g*tau_g/3)[3])/U_gas
g_star = brentq(lambda g: ratio(g)-1, 0.3, 1.0)
assert abs(ratio(0.8)-1) < 0.2*abs(ratio(1.0)-1)
print(f"gas rho=1 bohr^-3: tau={tau_g:.5f} bohr^-5, exact U={U_gas:.5f} hartree")
for g in (1.0, 0.8):
    o = br(1.0, -g*tau_g/3)
    print(f"  gamma={g}: x={float(o[0]):.5f}, U={float(o[3]):.5f} hartree, ratio={ratio(g):.4f}")
print(f"  gamma giving ratio 1: {g_star:.4f}")

# restricted Hartree-Fock atoms, even-tempered basis; spherical, so a radial line suffices
def atom_fields(mol, occ, r):
    xyz = np.zeros((len(r), 3)); xyz[:, 2] = r
    m = mol.eval_gto('GTOval_sph_deriv2', xyz)@occ
    rho = np.sum(m[0]**2, 1); g = 2*np.sum(m[0]*m[1:4], 2); tau = np.sum(m[1:4]**2, (0, 2))
    lap = 2*np.sum(m[0]*(m[4]+m[7]+m[9]), 1)+2*tau
    Ue = []
    for c, v, d in zip(xyz, m[0], rho):
        with mol.with_rinv_origin(c):
            u = occ@v; Ue.append(-u@mol.intor('int1e_rinv')@u/d)
    return rho, lap, tau, tau-np.sum(g*g, 0)/(4*rho), np.array(Ue)

for sym, n_p in (("He", 0), ("Ne", 15)):
    bas = [[0, [0.06*2.0**i, 1.0]] for i in range(24)]+[[1, [0.06*2.0**i, 1.0]] for i in range(n_p)]
    mol = gto.M(atom=f"{sym} 0 0 0", basis={sym: bas}, verbose=0, unit='Bohr')
    mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-9; E = mf.kernel()
    assert mf.converged
    dm = mf.make_rdm1(); T = np.sum(dm*mol.intor('int1e_kin'))
    Ex = -0.25*np.sum(dm*mf.get_k(mol, dm)); occ = mf.mo_coeff[:, mf.mo_occ > 0]
    assert abs(E/T+1) < 1e-4
    r, w = radial_grid([1e-7, 0.1, 12.0], 120)
    rho, lap, tau, D, Ue = atom_fields(mol, occ, r); ns = mol.nelectron//2
    assert abs(w@rho-ns) < 1e-6 and abs(w@tau/T-1) < 1e-6
    assert abs(w@(r*r*lap)/(6*ns)-1) < 1e-5
    assert abs(w@(rho*Ue)/Ex-1) < 1e-6
    eb = [w@(rho*br(rho, (lap-2*g*D)/6)[3]) for g in (1.0, 0.8)]
    assert all(abs(e/Ex-1) < 0.03 for e in eb)
    if sym == "He":
        assert abs(eb[0]-eb[1]) < 1e-8 and abs(eb[0]-Ex) > 2e-3
    else:
        assert abs(eb[0]-eb[1]) > 1e-2
    print(f"{sym} RHF: E={E:.5f}, Ex exact={Ex:.4f} hartree = {Ex*EV:.2f} eV")
    for g, e in zip((1.0, 0.8), eb):
        print(f"  BR gamma={g}: {e:.4f} hartree = {e*EV:.2f} eV, error {100*(e/Ex-1):.2f} %")
rho, lap, tau, D, Ue = [v[0] for v in atom_fields(mol, occ, np.array([1.0]))]
print(f"Ne r=1 bohr, per spin: rho={rho:.5f} bohr^-3, exact U={Ue:.5f} hartree")
print(f"  lap={lap:.5f}, tau={tau:.5f}, D={D:.5f} bohr^-5")
for g in (1.0, 0.8):
    Q = (lap-2*g*D)/6; x, a, b, U = map(float, br(rho, Q))
    print(f"  gamma={g}: Q={Q:.5f} bohr^-5, rhs={2/3*pi**(2/3)*rho**(5/3)/Q:.5f}, x={x:.5f}")
    print(f"    a={a:.5f} 1/bohr, b={b:.5f} bohr, U={U:.5f} hartree")
print("no test failed")
```

Running it gives:

```
1s+2p(+1) at [1.6, 0.9, 0.5] bohr: rho=9.583820e-03 bohr^-3, x=2.714477
  Q formula=9.941762e-04, finite diff=9.941762e-04, no j=9.296543e-04 bohr^-5
1s Z=1: Ex BR=-0.31250000, exact=-0.31250000 hartree; BR=-8.5036 eV
1s Z=3: Ex BR=-0.93750000, exact=-0.93750000 hartree; BR=-25.5107 eV
H 1s r=0.5 bohr: rho=0.117100 bohr^-3, lap=-0.468399, Q=-0.078066 bohr^-5
  rhs=-0.513417, x=1.000000, a=2.000000 1/bohr, b=0.500000 bohr
  U BR=-0.896362, exact=-0.896362 hartree
  hole at s=1 bohr: BR=0.042702, exact=0.042702 bohr^-3
H 1s r=1.5 bohr: rho=0.015848 bohr^-3, lap=0.021130, Q=0.003522 bohr^-5
  rhs=0.406006, x=3.000000, a=2.000000 1/bohr, b=1.500000 bohr
  U BR=-0.583688, exact=-0.583688 hartree
  hole at s=1 bohr: BR=0.018444, exact=0.018444 bohr^-3
H 2s: r=5.0 bohr U BR=-0.142156, exact=-0.164120 hartree
  Ex BR=-0.07632, exact=-0.07520 hartree, ratio=1.0150
Gaussian alpha=1: r=0.01 bohr U BR=-1.019063, exact=-1.128342 hartree
  Ex BR=-0.37924, exact=-0.39894 hartree, ratio=0.9506
H 2s tail r=100.0 bohr: x=92.1561, a=0.98013 1/bohr, rU=-1.0636
H 2s tail r=400.0 bohr: x=389.3984, a=0.99502 1/bohr, rU=-1.0221
Gaussian tail rU at r=10, 20 bohr: -1.8641, -1.9544
gas rho=1 bohr^-3: tau=9.11560 bohr^-5, exact U=-1.86105 hartree
  gamma=1.0: x=0.93487, U=-1.81353 hartree, ratio=0.9745
  gamma=0.8: x=1.10157, U=-1.86031 hartree, ratio=0.9996
  gamma giving ratio 1: 0.7970
He RHF: E=-2.86168, Ex exact=-1.0258 hartree = -27.91 eV
  BR gamma=1.0: -1.0389 hartree = -28.27 eV, error 1.28 %
  BR gamma=0.8: -1.0389 hartree = -28.27 eV, error 1.28 %
Ne RHF: E=-128.54708, Ex exact=-12.1083 hartree = -329.48 eV
  BR gamma=1.0: -12.1877 hartree = -331.65 eV, error 0.66 %
  BR gamma=0.8: -12.3250 hartree = -335.38 eV, error 1.79 %
Ne r=1 bohr, per spin: rho=0.23082 bohr^-3, exact U=-1.34581 hartree
  lap=1.17996, tau=1.04660, D=0.33366 bohr^-5
  gamma=1.0: Q=0.08544 bohr^-5, rhs=1.45369, x=2.33839
    a=3.91760 1/bohr, b=0.59689 bohr, U=-1.32471 hartree
  gamma=0.8: Q=0.10768 bohr^-5, rhs=1.15340, x=2.41819
    a=4.02321 1/bohr, b=0.60106 bohr, U=-1.33632 hartree
no test failed
```
